**Wing's theorem and static traps for a polar rotor**

In a region free of charge and current, the magnitude $F$ of a static field has no local maximum unless the field is uniform, so a state whose energy $W(F)$ never rises with $F$ has no potential well. The program asserts the spherical mean-value property for Coulomb and Biot–Savart fields, the local identities for $F$, and the saddle at the centre of a current loop. It diagonalizes a rigid rotor with rotational constant $B$ and dipole $d$, and asserts the weak-field shifts in $x=dF/B$, the slopes $-d\langle\cos\theta\rangle$, and the turning of state $(J,M)=(1,0)$. In a model trap field it compares force constants from finite differences with the derived formula. The output shows a well of 1.753 GHz (84.1 mK) for $(1,0)$ inside a 3 mm ball, while the ground state has a potential maximum at the centre. Sampled energies in the ball show no well for $(0,0)$ or $(1,1)$, and the ground-state sphere averages stay below the central value with gravity included. The upper level of an avoided crossing has its well on a shell of fixed field, which shows why the trapping rule needs care when $W$ is not monotonic.

## Check in Python

```python
"""
Result under test: in a region free of charge and current the magnitude F=|E|
(or |B|) of a static field has no local maximum unless the field is uniform.
A molecule with energy W(F) that falls with F therefore has no potential well;
a state whose energy rises with F can have one.
Symbols: B_rot rotational constant, d dipole moment, x = d F / B_rot,
(J,M) rotor state named by its zero-field limit, W energy (divided by h: GHz).
Trap field: bias F0, transverse gradient G, axial curvature c; lengths in mm,
fields in kV/cm. Point-charge test: atomic units.
"""
import numpy as np
import sympy as sp
from math import factorial
from scipy import constants as const
from scipy.interpolate import CubicSpline
from scipy.integrate import quad
from scipy.optimize import brentq, minimize_scalar
from scipy.special import lpmv


def sphere_rule(n_theta, n_phi):
    """Unit vectors and weights (sum 1) for averages over a sphere."""
    u, w = np.polynomial.legendre.leggauss(n_theta)
    phi = 2 * np.pi * np.arange(n_phi) / n_phi
    U, P = np.meshgrid(u, phi, indexing="ij")
    s = np.sqrt(1 - U**2)
    nodes = np.stack([s * np.cos(P), s * np.sin(P), U], axis=-1).reshape(-1, 3)
    return nodes, np.repeat(w / 2 / n_phi, n_phi)


def norm(v):
    return np.linalg.norm(v, axis=-1)


def hessian(f, r0, step):
    """Central-difference Hessian of a scalar function of position."""
    e = np.eye(3) * step
    H = np.zeros((3, 3))
    for i in range(3):
        for j in range(3):
            H[i, j] = (f(r0 + e[i] + e[j]) - f(r0 + e[i] - e[j])
                       - f(r0 - e[i] + e[j]) + f(r0 - e[i] - e[j])) / (4 * step**2)
    return H


nodes, weights = sphere_rule(60, 120)
rng = np.random.default_rng(1)

# ---- Electric field of point charges outside the unit ball (Coulomb's law)
directions = rng.normal(size=(6, 3))
directions /= norm(directions)[:, None]
charge_pos = directions * rng.uniform(1.6, 3.0, 6)[:, None]
charges = rng.uniform(-1, 1, 6)


def coulomb_field(r):
    delta = np.asarray(r)[..., None, :] - charge_pos
    return np.sum(charges[:, None] * delta / norm(delta)[..., None]**3, axis=-2)


E_centre = coulomb_field(np.zeros(3))
E_surface = coulomb_field(nodes)
assert np.allclose(weights @ E_surface, E_centre, atol=1e-9)
F_centre = norm(E_centre)
F_mean = weights @ norm(E_surface)
F_surface_max = norm(E_surface).max()
assert F_centre < F_mean < F_surface_max
inside = rng.normal(size=(20000, 3))
inside *= (0.95 * rng.random(20000)**(1 / 3) / norm(inside))[:, None]
F_inside_max = norm(coulomb_field(inside)).max()
assert F_inside_max < F_surface_max

# Local identities for the field magnitude, by finite differences
r_test = np.array([0.1, -0.2, 0.15])
step = 1e-3
tensor = np.array([(coulomb_field(r_test + step * e) - coulomb_field(r_test - step * e))
                   / (2 * step) for e in np.eye(3)])
grad_F = np.array([(norm(coulomb_field(r_test + step * e))
                    - norm(coulomb_field(r_test - step * e))) / (2 * step)
                   for e in np.eye(3)])
F_test = norm(coulomb_field(r_test))
laplace_F = np.trace(hessian(lambda r: norm(coulomb_field(r)), r_test, step))
identity_rhs = np.sum(tensor**2) - grad_F @ grad_F
assert np.isclose(F_test * laplace_F, identity_rhs, rtol=1e-3, atol=1e-6)
assert identity_rhs > 0
R_small = 0.02
excess = weights @ norm(coulomb_field(r_test + R_small * nodes))**2 - F_test**2
excess_formula = R_small**2 / 3 * np.sum(tensor**2)
assert np.isclose(excess, excess_formula, rtol=5e-3)  # next order is R_small**4

# ---- Magnetic field of a circular loop of unit radius (Biot-Savart sum)
angle = 2 * np.pi * np.arange(200) / 200
wire = np.stack([np.cos(angle), np.sin(angle), 0 * angle], axis=-1)
wire_element = np.stack([-np.sin(angle), np.cos(angle), 0 * angle], axis=-1) / 200


def loop_field(r):
    """Field divided by its value at the centre of the loop."""
    delta = np.asarray(r)[..., None, :] - wire
    return np.sum(np.cross(wire_element, delta) / norm(delta)[..., None]**3, axis=-2)


coarse_nodes, coarse_weights = sphere_rule(30, 60)
r_loop = np.array([0.1, 0.0, 0.1])
assert np.allclose(coarse_weights @ loop_field(r_loop + 0.4 * coarse_nodes),
                   loop_field(r_loop), atol=1e-8)
loop_curv = np.diag(hessian(lambda r: norm(loop_field(r)), np.zeros(3), 0.005))
assert np.allclose(loop_curv, [1.5, 1.5, -3.0], atol=2e-3)

# ---- With charge present a maximum is possible: Gaussian cloud, width 1
def cloud_field(r):
    return quad(lambda s: s**2 * np.exp(-s**2 / 2), 0, r)[0] / r**2


r_cloud = minimize_scalar(lambda r: -cloud_field(r), bounds=(0.05, 6),
                          method="bounded").x
assert cloud_field(r_cloud) > 1.05 * max(cloud_field(0.5), cloud_field(3.0))

# ---- Rigid rotor in a field
def cos_matrix(M, size=25):
    J = np.arange(M, M + size - 1)
    off = np.sqrt(((J + 1.0)**2 - M**2) / ((2 * J + 1) * (2 * J + 3)))
    return np.diag(off, 1) + np.diag(off, -1)


u, w = np.polynomial.legendre.leggauss(40)
for M in (0, 1):
    basis = np.array([np.sqrt((2 * J + 1) / 2 * factorial(J - M) / factorial(J + M))
                      * lpmv(M, J, u) for J in range(M, M + 6)])
    assert np.allclose((basis * w * u) @ basis.T, cos_matrix(M, 6), atol=1e-12)


def rotor(x, J, M):
    """Energy in units of B_rot and mean cos(theta) of state (J,M)."""
    C = cos_matrix(M)
    levels = np.arange(M, M + len(C))
    energy, vec = np.linalg.eigh(np.diag(levels * (levels + 1.0)) - x * C)
    v = vec[:, J - M]
    return energy[J - M], v @ C @ v


for (J, M), coefficient in {(0, 0): -1 / 6, (1, 0): 1 / 10, (1, 1): -1 / 20}.items():
    shift = rotor(0.05, J, M)[0] - J * (J + 1)
    assert np.isclose(shift / 0.05**2, coefficient, rtol=2e-3)
    slope = (rotor(1.001, J, M)[0] - rotor(0.999, J, M)[0]) / 0.002
    assert np.isclose(slope, -rotor(1.0, J, M)[1], atol=1e-6)

x_grid = np.linspace(0, 10, 401)
table = {s: np.array([rotor(x, *s)[0] for x in x_grid])
         for s in [(0, 0), (1, 0), (1, 1)]}
assert np.all(np.diff(table[0, 0]) < 0) and np.all(np.diff(table[1, 1]) < 0)
spline = {s: CubicSpline(x_grid, t) for s, t in table.items()}
x_turn = brentq(lambda x: rotor(x, 1, 0)[1], 2, 8)
assert np.all(np.diff(table[1, 0][x_grid < x_turn]) > 0)
assert np.all(np.diff(table[1, 0][x_grid > x_turn]) < 0)

# ---- Worked example: model parameters and trap field
B_GHz, d_debye, mass_u = 10.0, 2.0, 30.0
F0, G, c, R_ball = 10.0, 10.0, 2.0, 3.0
h = const.h
dipole = d_debye * 1e-21 / const.c
mass = mass_u * const.atomic_mass
d_GHz = dipole * 1e5 / h / 1e9          # GHz per (kV/cm)
x_per_field = d_GHz / B_GHz


def trap_components(X, Y, Z):
    return (G * X - c * X * Z / 2, -G * Y - c * Y * Z / 2,
            F0 + c / 2 * (Z**2 - (X**2 + Y**2) / 2))


X, Y, Z = sp.symbols("X Y Z")
Ex, Ey, Ez = trap_components(X, Y, Z)
for expression in (sp.diff(Ex, X) + sp.diff(Ey, Y) + sp.diff(Ez, Z),
                   sp.diff(Ez, Y) - sp.diff(Ey, Z),
                   sp.diff(Ex, Z) - sp.diff(Ez, X),
                   sp.diff(Ey, X) - sp.diff(Ex, Y)):
    assert sp.simplify(expression) == 0


def trap_F(r):
    r = np.asarray(r)
    return norm(np.stack(trap_components(r[..., 0], r[..., 1], r[..., 2]), axis=-1))


curv_F = np.array([G**2 / F0 - c / 2, G**2 / F0 - c / 2, c])
assert np.allclose(hessian(trap_F, np.zeros(3), 0.01), np.diag(curv_F), atol=5e-3)

x0 = x_per_field * F0
force_constants, slopes = {}, {}
for s in [(0, 0), (1, 0)]:
    slopes[s] = -d_GHz * rotor(x0, *s)[1]
    numeric = hessian(lambda r: B_GHz * rotor(x_per_field * trap_F(r), *s)[0],
                      np.zeros(3), 0.01)
    force_constants[s] = np.diag(numeric)
    assert np.allclose(numeric, np.diag(slopes[s] * curv_F), atol=3e-3)
assert np.all(force_constants[0, 0] < 0) and np.all(force_constants[1, 0] > 0)
omega = np.sqrt(slopes[1, 0] * curv_F * 1e9 * h / 1e-6 / mass)
freq_kHz = omega / (2 * np.pi) / 1e3
sag_um = const.g / omega[2]**2 * 1e6
gap_GHz = B_GHz * (rotor(x0, 1, 0)[0] - rotor(x0, 1, 1)[0])
assert gap_GHz * 1e6 > 1e3 * freq_kHz.max()

# Wells in the ball of radius R_ball
F_surf = trap_F(R_ball * nodes)
radii = np.linspace(0, 0.98, 50) * R_ball
F_in = trap_F(radii[:, None, None] * nodes)
F_turn = x_turn / x_per_field
assert F_in.max() < F_surf.max() < F_turn


def energy(F, s):
    return B_GHz * spline[s](x_per_field * F)


for s in [(0, 0), (1, 1)]:
    assert energy(F_in, s).min() > energy(F_surf, s).min()
bottom = energy(F0, (1, 0))
depth_GHz = energy(F_surf, (1, 0)).min() - bottom
assert depth_GHz > 0 and np.all(energy(F_in, (1, 0)) >= bottom - 1e-9)
ceiling_GHz = B_GHz * rotor(x_turn, 1, 0)[0] - bottom
mK_per_GHz = h * 1e9 / const.k * 1e3

# Ground state: concave in the field vector, no well even with gravity
a, b = rng.normal(size=(2, 500, 3)) * 2
W0 = spline[0, 0]
keep = (norm(a) < 10) & (norm(b) < 10)
assert np.all(W0(norm((a + b) / 2))[keep]
              >= ((W0(norm(a)) + W0(norm(b))) / 2)[keep] - 1e-8)
gravity = mass * const.g * 1e-3 / h / 1e9      # GHz per mm


def total_energy(r, s):
    return energy(trap_F(r), s) + gravity * r[..., 2]


for centre in np.array([[0, 0, 0], [1, 0, 1], [0, 2, -1], [-1, 1, 2]], float):
    mean_U = weights @ total_energy(centre + nodes, (0, 0))
    assert mean_U < total_energy(centre, (0, 0))
mean_change = {s: weights @ total_energy(nodes, s) - total_energy(np.zeros(3), s)
               for s in [(0, 0), (1, 0)]}
assert mean_change[0, 0] < 0 < mean_change[1, 0]

# Upper level of an avoided crossing: a well on a shell of fixed field
F_cross, coupling = 14.0, 1.0       # slopes +-1 GHz per kV/cm, coupling in GHz


def upper_level(F):
    F = np.asarray(F, float)
    H = np.zeros(F.shape + (2, 2))
    H[..., 0, 0], H[..., 1, 1] = F - F_cross, F_cross - F
    H[..., 0, 1] = H[..., 1, 0] = coupling
    return np.linalg.eigvalsh(H)[..., 1]


U_in = upper_level(F_in)
F_shell = F_in.ravel()[U_in.argmin()]
shell_min, shell_centre = U_in.min(), float(upper_level(F0))
shell_surface = upper_level(F_surf).min()
assert shell_min < min(shell_centre, shell_surface) - 1
assert abs(F_shell - F_cross) < 0.05

print("POINT CHARGES outside a ball of radius 1 bohr (atomic units)")
print(f"|E| at centre: {F_centre:.5f} a.u.")
print(f"mean |E| on surface: {F_mean:.5f} a.u.")
print(f"largest |E| on surface: {F_surface_max:.5f} a.u.")
print(f"largest |E| sampled inside (r<0.95 bohr): {F_inside_max:.5f} a.u.")
print(f"F lap F, finite differences: {F_test * laplace_F:.6f} a.u.")
print(f"F lap F, from gradient tensor: {identity_rhs:.6f} a.u.")
print(f"mean F^2 excess, R=0.02 bohr: {excess:.5e} a.u.")
print(f"same from (R^2/3) sum: {excess_formula:.5e} a.u.")
print("CURRENT LOOP, curvature of |B| at centre (B_centre/radius^2)")
print(f"in the plane: {loop_curv[0]:.3f}; along axis: {loop_curv[2]:.3f}")
print(f"GAUSSIAN CHARGE CLOUD: |E| largest at r = {r_cloud:.3f} widths")
print("MODEL ROTOR AND TRAP")
print(f"B/h = {B_GHz:.1f} GHz, d = {d_debye:.1f} D, mass = {mass_u:.1f} u")
print(f"F0 = {F0:.1f} kV/cm, G = {G:.1f} kV/cm/mm, c = {c:.1f} kV/cm/mm^2")
print(f"d/h = {d_GHz:.5f} GHz per kV/cm; x at F0 = {x0:.5f}")
for s in [(0, 0), (1, 0), (1, 1)]:
    e0, cos0 = rotor(x0, *s)
    print(f"state {s} at F0: W/h = {B_GHz * e0:.4f} GHz, <cos> = {cos0:.5f}")
print(f"turning point of (1,0): x = {x_turn:.4f}, F = {F_turn:.2f} kV/cm")
print(f"W/h of (1,0) at turning point: {B_GHz * rotor(x_turn, 1, 0)[0]:.4f} GHz")
print(f"curvatures of F: {curv_F[0]:.2f}, {curv_F[1]:.2f}, {curv_F[2]:.2f} kV/cm/mm^2")
for s in [(0, 0), (1, 0)]:
    k = slopes[s] * curv_F
    print(f"slope W'/h of {s}: {slopes[s]:.5f} GHz per kV/cm")
    print(f"force constants/h of {s}: {k[0]:.4f}, {k[1]:.4f}, {k[2]:.4f} GHz/mm^2")
print(f"(1,0) trap frequencies: radial {freq_kHz[0]:.4f}, axial {freq_kHz[2]:.4f} kHz")
print(f"gravity sag if axis is vertical: {sag_um:.3f} micrometre")
print(f"gap (1,0)-(1,1) at F0: {gap_GHz:.4f} GHz")
print(f"ball radius: {R_ball:.1f} mm")
print(f"F on ball surface: {F_surf.min():.2f} to {F_surf.max():.2f} kV/cm")
print(f"(1,0) well depth in ball: {depth_GHz:.3f} GHz = {depth_GHz * mK_per_GHz:.1f} mK")
print(f"(1,0) ceiling set by turning point: {ceiling_GHz:.3f} GHz")
print("mean of U/h on 1 mm sphere minus centre value, gravity included:")
print(f"(0,0): {mean_change[0, 0]:.4f} GHz; (1,0): {mean_change[1, 0]:.4f} GHz")
print("AVOIDED CROSSING, upper level, slopes +-1 GHz per kV/cm")
print(f"crossing at {F_cross:.1f} kV/cm, coupling/h {coupling:.1f} GHz")
print(f"lowest energy at F = {F_shell:.2f} kV/cm: {shell_min:.3f} GHz")
print(f"energy at centre {shell_centre:.3f}, surface minimum {shell_surface:.3f} GHz")
print("OK")
```

Running it gives:

```
POINT CHARGES outside a ball of radius 1 bohr (atomic units)
|E| at centre: 0.35622 a.u.
mean |E| on surface: 0.43429 a.u.
largest |E| on surface: 1.21498 a.u.
largest |E| sampled inside (r<0.95 bohr): 1.06884 a.u.
F lap F, finite differences: 0.151257 a.u.
F lap F, from gradient tensor: 0.151257 a.u.
mean F^2 excess, R=0.02 bohr: 2.84790e-05 a.u.
same from (R^2/3) sum: 2.84766e-05 a.u.
CURRENT LOOP, curvature of |B| at centre (B_centre/radius^2)
in the plane: 1.500; along axis: -3.000
GAUSSIAN CHARGE CLOUD: |E| largest at r = 1.369 widths
MODEL ROTOR AND TRAP
B/h = 10.0 GHz, d = 2.0 D, mass = 30.0 u
F0 = 10.0 kV/cm, G = 10.0 kV/cm/mm, c = 2.0 kV/cm/mm^2
d/h = 1.00682 GHz per kV/cm; x at F0 = 1.00682
state (0, 0) at F0: W/h = -1.5971 GHz, <cos> = 0.30100
state (1, 0) at F0: W/h = 20.9189 GHz, <cos> = -0.16581
state (1, 1) at F0: W/h = 19.4966 GHz, <cos> = 0.09933
turning point of (1,0): x = 4.9018, F = 48.69 kV/cm
W/h of (1,0) at turning point: 26.3918 GHz
curvatures of F: 9.00, 9.00, 2.00 kV/cm/mm^2
slope W'/h of (0, 0): -0.30305 GHz per kV/cm
force constants/h of (0, 0): -2.7275, -2.7275, -0.6061 GHz/mm^2
slope W'/h of (1, 0): 0.16694 GHz per kV/cm
force constants/h of (1, 0): 1.5025, 1.5025, 0.3339 GHz/mm^2
(1,0) trap frequencies: radial 0.7115, axial 0.3354 kHz
gravity sag if axis is vertical: 2.208 micrometre
gap (1,0)-(1,1) at F0: 1.4223 GHz
ball radius: 3.0 mm
F on ball surface: 18.91 to 31.90 kV/cm
(1,0) well depth in ball: 1.753 GHz = 84.1 mK
(1,0) ceiling set by turning point: 5.473 GHz
mean of U/h on 1 mm sphere minus centre value, gravity included:
(0,0): -0.9820 GHz; (1,0): 0.5249 GHz
AVOIDED CROSSING, upper level, slopes +-1 GHz per kV/cm
crossing at 14.0 kV/cm, coupling/h 1.0 GHz
lowest energy at F = 14.00 kV/cm: 1.000 GHz
energy at centre 4.123, surface minimum 5.011 GHz
OK
```
